## Spin blocks of the Bethe-Salpeter Hamiltonian

For silane, SiH\(_4\), the calculation described below places the lowest singlet excitation at 10.00 eV and the lowest triplet at 9.40 eV. The Hamiltonian contains no spin operator, yet changing the spin of the electron-hole pair costs 0.60 eV. These digits belong to one modest basis and to Hartree-Fock orbitals; other basis sets tried below move the levels by up to about 0.2 eV and the splitting by up to 0.1 eV. The singlet level absorbs light with oscillator strength 0.46; the triplet level has none, to rounding error. The splitting follows from the way two interactions carry spin labels; the triplet is dark because the light field acts equally on both spins.

### Assumptions and the linearised field

Let the ground state be a closed shell: each occupied orbital holds one electron of each spin. Spin-orbit coupling is absent, and the real orbitals \(\phi_p\) are common to both spins. Occupied orbitals are \(i,j\), empty ones \(a,b\), and \(p,q,r,s\) are arbitrary; \(\sigma,\tau,\kappa\) are spins. Set \(\hbar=1\) and write

\[
(pq|v|rs)=\int\!\!\int \phi_p(\mathbf r)\phi_q(\mathbf r)\,v(\mathbf r,\mathbf r')\,\phi_r(\mathbf r')\phi_s(\mathbf r')\,d\mathbf r\,d\mathbf r', \tag{1}
\]

with \(v\) the bare Coulomb repulsion. The same notation serves for the screened interaction \(W\), taken as static, symmetric and independent of spin.

The density matrix \(\rho_{p\sigma,q\tau}=\langle a^\dagger_{q\tau}a_{p\sigma}\rangle\) obeys

\[
i\dot\rho=[F(\rho),\rho],\qquad F=h+V_H+\Sigma , \tag{2}
\]

where \(h\) collects all parts that do not vary with \(\rho\). The Hartree field is that of the total charge, so it sums over spin and acts equally on both spins:

\[
(V_H)_{p\sigma,q\tau}=\delta_{\sigma\tau}\sum_{rs}(pq|v|rs)\sum_\kappa\rho_{s\kappa,r\kappa}. \tag{3}
\]

The screened exchange self-energy is \(-W(\mathbf r,\mathbf r')\rho(\mathbf r\sigma,\mathbf r'\tau)\), or in orbitals

\[
\Sigma_{p\sigma,q\tau}=-\sum_{rs}(pr|W|sq)\,\rho_{r\sigma,s\tau}. \tag{4}
\]

The change of \(W\) with \(\rho\) is dropped, which is the usual approximation for the Bethe-Salpeter kernel. The fixed part \(h\) is chosen so that \(F(\rho_0)\) is diagonal with the quasiparticle energies \(E_p\).

Now put \(\rho=\rho_0+\delta\rho\). The condition \(\rho^2=\rho\) gives \(\rho_0\delta\rho+\delta\rho\,\rho_0=\delta\rho\) at first order. Between two occupied orbitals this reads \(2\delta\rho=\delta\rho\), and between two empty ones \(0=\delta\rho\). Only occupied-empty elements survive. Equation (2) becomes \(i\,\delta\dot\rho=[F_0,\delta\rho]+[\delta F,\rho_0]\), that is,

\[
\begin{aligned}
i\,\delta\dot\rho_{a\tau,i\sigma}&=(E_a-E_i)\,\delta\rho_{a\tau,i\sigma}+\delta F_{a\tau,i\sigma},\\
i\,\delta\dot\rho_{i\tau,a\sigma}&=-(E_a-E_i)\,\delta\rho_{i\tau,a\sigma}-\delta F_{i\tau,a\sigma}.
\end{aligned}\tag{5}
\]

The signs of \(\delta F\) differ because \(\rho_0\) equals one on the right-hand index in the first line and on the left-hand index in the second.

Name the coefficients of \(e^{-i\omega t}\)

\[
X_{i\sigma,a\tau}=\delta\rho_{a\tau,i\sigma},\qquad Z_{i\sigma,a\tau}=\delta\rho_{i\tau,a\sigma}. \tag{6}
\]

The spin labels in \(Z\) are crossed on purpose: its orbital order is reversed relative to \(X\), but the left spin is still \(\tau\) and the right spin still \(\sigma\). Inserting (3) and (4), and using the symmetry of real-orbital integrals, gives

\[
\begin{aligned}
\delta F_{a\tau,i\sigma}={}&\delta_{\sigma\tau}\sum_{jb}(ia|v|jb)\sum_\kappa(X+Z)_{j\kappa,b\kappa}\\
&-\sum_{jb}(ij|W|ab)X_{j\sigma,b\tau}-\sum_{jb}(ib|W|ja)Z_{j\sigma,b\tau}.
\end{aligned}\tag{7}
\]

The second term of (7) comes from \(r=b,s=j\) in (4), the third from \(r=j,s=b\). For \(\delta F_{i\tau,a\sigma}\) these two choices exchange roles, so \(X\) and \(Z\) are interchanged in the last two terms.

Define matrices on the spatial pairs \(ia\):

\[
\begin{gathered}
D_{ia,jb}=(E_a-E_i)\delta_{ij}\delta_{ab},\qquad V_{ia,jb}=(ia|v|jb),\\
(W_d)_{ia,jb}=(ij|W|ab),\qquad (W_x)_{ia,jb}=(ib|W|ja).
\end{gathered}\tag{8}
\]

In the four-dimensional spin space of \((\sigma,\tau)\), let \(|u\rangle=|\!\uparrow\uparrow\rangle+|\!\downarrow\downarrow\rangle\). The spin factor of the Hartree term, \(\delta_{\sigma\tau}\delta_{\sigma'\tau'}\), is the matrix \(|u\rangle\langle u|\). The other terms have \(\delta_{\sigma\sigma'}\delta_{\tau\tau'}\), the unit matrix. Hence

\[
\omega X=AX+BZ,\qquad -\omega Z=BX+AZ, \tag{9}
\]

\[
A=1\otimes(D-W_d)+|u\rangle\langle u|\otimes V,\qquad
B=-1\otimes W_x+|u\rangle\langle u|\otimes V. \tag{10}
\]

Neglecting \(Z\) leaves the resonant Bethe-Salpeter Hamiltonian \(H=A\).

The term \(V\) is called exchange because of its place in the pair Hamiltonian, although it arises from the Hartree field. The attraction \(W_d\) arises from the exchange self-energy. This origin explains why the first interaction is bare and the second screened.

### The block diagonalisation

The vector \(u\) has \(\langle u|u\rangle=2\), so it is not normalised. With \(|s\rangle=|u\rangle/\sqrt2\),

\[
|u\rangle\langle u|=2\,|s\rangle\langle s|. \tag{11}
\]

This matrix has eigenvalue 2 on \(s\) and 0 on the three directions orthogonal to it:

\[
|t_0\rangle=\frac{|\!\uparrow\uparrow\rangle-|\!\downarrow\downarrow\rangle}{\sqrt2},\qquad |\!\downarrow\uparrow\rangle,\qquad |\!\uparrow\downarrow\rangle . \tag{12}
\]

The unit matrix in (10) keeps its form in this basis. Therefore

\[
H_S=D+2V-W_d,\qquad H_T=D-W_d\quad\text{(three times)}. \tag{13}
\]

It remains to show that these labels are total spins. The pair states are \(Q_{\sigma\tau}|0\rangle\) with \(Q_{\sigma\tau}=a^\dagger_{a\tau}a_{i\sigma}\); the first label is the spin of the electron removed. Since the closed shell satisfies \(S_\pm|0\rangle=0\), spin operators act through commutators:

\[
\begin{aligned}
[S_+,Q_{\sigma\tau}]&=\delta_{\tau\downarrow}Q_{\sigma\uparrow}-\delta_{\sigma\uparrow}Q_{\downarrow\tau},\\
[S_-,Q_{\sigma\tau}]&=\delta_{\tau\uparrow}Q_{\sigma\downarrow}-\delta_{\sigma\downarrow}Q_{\uparrow\tau}.
\end{aligned}\tag{14}
\]

Thus \(S_+\) sends \(Q_{\uparrow\uparrow}\) to \(-Q_{\downarrow\uparrow}\) and \(Q_{\downarrow\downarrow}\) to \(+Q_{\downarrow\uparrow}\). Their sum is annihilated and has \(S_z=0\), so \(S^2=S_-S_++S_z(S_z+1)\) vanishes: \(s\) is the singlet. For the difference,

\[
S_+t_0=-\sqrt2\,Q_{\downarrow\uparrow},\qquad
S_-Q_{\downarrow\uparrow}=Q_{\downarrow\downarrow}-Q_{\uparrow\uparrow}=-\sqrt2\,t_0, \tag{15}
\]

where both sides act on \(|0\rangle\). Hence \(S^2t_0=2t_0\). The state \(Q_{\downarrow\uparrow}|0\rangle\) has \(S_z=1\) and is annihilated by \(S_+\), so \(S^2=1\cdot2=2\). For \(Q_{\uparrow\downarrow}|0\rangle\), \(S_z=-1\) and \(S_-S_+Q_{\uparrow\downarrow}=S_-(Q_{\uparrow\uparrow}-Q_{\downarrow\downarrow})=2Q_{\uparrow\downarrow}\), again \(S^2=2\). These are the three triplet components. The singlet has a plus sign because \(\sigma\) labels the removed electron, on which the spin operators act with the minus sign seen in (14); this makes the two contributions to \(S_+s\) cancel.

In the singlet, the spin-up and spin-down transition densities oscillate in phase, and each feels the Hartree field of both. In \(t_0\) they oscillate in opposite phase and their charges cancel. The other triplets flip a spin and carry no charge density. This is the physical content of the factors 2 and 0. They concern the explicit kernel term; \(v\) still influences a triplet through the orbitals, \(D\) and \(W\).

The result was tested on a model with two occupied and two empty orbitals and randomly drawn interactions. For \(W=v\), the many-electron Hamiltonian projected on its 16 single excitations agreed with (10) and (13) to \(9\times10^{-16}\) hartree.

### Coupling to antiresonant pairs

Equation (9) separates in the same spin basis, with \(A_S=H_S\), \(A_T=H_T\), \(B_S=2V-W_x\) and \(B_T=-W_x\). Adding and subtracting its two parts gives

\[
\omega(X+Z)=(A-B)(X-Z),\qquad \omega(X-Z)=(A+B)(X+Z), \tag{16}
\]

and hence \(\omega^2(X+Z)=(A-B)(A+B)(X+Z)\). For singlets,

\[
A_S-B_S=D-W_d+W_x,\qquad A_S+B_S=D+4V-W_d-W_x. \tag{17}
\]

The 4 is the sum of two equal couplings \(2V\), not a new spin factor. For triplets \(V\) is absent from both combinations. With \(W\) drawn independently of \(v\) in the small model, numerical linearisation of (2) reproduced all roots given by these blocks to \(1.2\times10^{-14}\) hartree, each triplet root appearing three times.

### Why the exchange is not screened

Keep just the charge response for a moment. If \(L_0\) is the response of independent pairs, the Hartree field generates

\[
L=L_0+L_0vL=L_0+L_0vL_0+L_0vL_0vL_0+\cdots . \tag{18}
\]

Replacing \(v\) by \(W=v+vL_0v+\cdots\) would produce \(L_0vL_0vL_0\) twice: once from the second term of \(W\), once from the repetition of the first. The screening of exchange is already generated by coupling the pairs to one another. This argument requires the polarising pairs to be in the pair space, with both their resonant and their antiresonant parts. Pairs left out cannot supply their share, and the resonant Hamiltonian \(H=A\), which neglects \(Z\), contains only part of this screening.

### Brightness and bounds on the splitting

Light couples through a spin-independent dipole, whose matrix element is \(\sum_{ia\sigma}\mathbf d_{ia}X_{i\sigma,a\sigma}\). This is a projection on \(u\). It vanishes for every triplet and equals \(\sqrt2\sum_{ia}\mathbf d_{ia}X_{ia}\) for a singlet. In atomic units a singlet of energy \(E\) therefore has

\[
f=\frac23E\cdot2\,\Big|\sum_{ia}\mathbf d_{ia}X_{ia}\Big|^2 . \tag{19}
\]

Degenerate states add their strengths.

The sign of the splitting of the lowest levels also follows. With \(n(\mathbf r)=\sum_{ia}X_{ia}\phi_i(\mathbf r)\phi_a(\mathbf r)\) and its Fourier transform \(\tilde n(\mathbf k)\),

\[
\langle V\rangle=X^TVX=\int\frac{d^3k}{(2\pi)^3}\frac{4\pi}{k^2}|\tilde n(\mathbf k)|^2\ge0 . \tag{20}
\]

Let \(X_S,X_T\) be the normalised lowest eigenvectors of \(H_S,H_T\). Using each as a trial vector for the other Hamiltonian gives

\[
E_T\le X_S^TH_TX_S=E_S-2\langle V\rangle_S,\qquad
E_S\le X_T^TH_SX_T=E_T+2\langle V\rangle_T .
\]

Together,

\[
2\langle V\rangle_S\le E_S-E_T\le2\langle V\rangle_T . \tag{21}
\]

If both states consist of the same single spatial pair, then \(X_S=X_T\), both bounds coincide and the splitting is \(2V_{ia,ia}\). It tends to zero when \(\phi_i\) and \(\phi_a\) no longer overlap, as in a charge-transfer pair.

An extended exciton gives a second limit. Take one occupied and one empty localised orbital per cell, and an exciton at rest with amplitude \(N^{-1/2}g(\mathbf R_e-\mathbf R_h)\) over \(N\) cells. Keep only the on-site exchange integral \(J\), which needs electron and hole in the same cell. There are \(N\) such terms, each with weight \(|g(0)|^2/N\), so the first-order splitting is

\[
2\langle V\rangle=2J|g(0)|^2\simeq\frac{2J\Omega_c}{\pi a^3}. \tag{22}
\]

The last form holds for a hydrogen-like envelope of radius \(a\) much larger than a cell of volume \(\Omega_c\). A large exciton has a small on-site exchange splitting. Exchange between different cells, including its long-range dipolar part, is outside (22).

### Silane as a worked case

The example uses Hartree-Fock orbitals in 47 basis functions, an Si-H length of 1.48 Å, and \(W\) from the random-phase approximation. A G\(_0\)W\(_0\) correction is computed for the highest occupied and lowest empty levels and, as an approximation, applied rigidly to all occupied and all empty levels; it reduces the gap from 15.04 to 14.68 eV. The pair space has 152 spatial pairs. Silicon core electrons are left out of it but contribute to \(W\). The lowest empty level lies at +1.74 eV, above the vacuum level, and represents a continuum by a finite basis. The gap is therefore an ingredient of the calculation rather than the energy of a bound added electron. It falls to 13.4 eV when further diffuse functions are placed on silicon, while the singlet and triplet excitation energies move by only 0.2 and 0.1 eV.

The energies in the resonant approximation decompose as

\[
\begin{aligned}
E_S&=\langle D\rangle+2\langle V\rangle-\langle W_d\rangle=14.95+0.36-5.31=10.00\ \text{eV},\\
E_T&=\langle D\rangle-\langle W_d\rangle=16.06-6.66=9.40\ \text{eV}.
\end{aligned}\tag{23}
\]

The splitting of 0.60 eV lies between the bounds 0.36 and 1.36 eV of (21); in larger basis sets the lower bound falls to about 0.3 eV. The bounds differ because the two spatial states are not the same, although they are largely alike: their squared overlap, averaged over the degenerate levels, is 0.78. Relative to the singlet, the triplet pays 1.11 eV more in pair energy and gains 1.35 eV more attraction. This net 0.24 eV, added to the explicit singlet exchange of 0.36 eV, gives 0.60 eV.

The unscreened attraction tells how the pair differs in size. With pair wavefunction \(\psi(\mathbf r_e,\mathbf r_h)=\sum_{ia}X_{ia}\phi_a(\mathbf r_e)\phi_i(\mathbf r_h)\), it is the average of \(v\) over \(|\psi|^2\), hence proportional to the mean inverse electron-hole distance. It is 7.29 eV in the triplet and 5.61 eV in the singlet, a ratio of 1.30, which rises to about 1.4 in larger basis sets. Exchange penalises transition charge, and the singlet responds by adopting a looser pair. Replacing the bare exchange by its screened form, with all else fixed, would reduce the splitting to 0.51 eV.

### Where the separation fails

Spin-orbit coupling has the one-electron form \(\sum_k\sigma_k\otimes iL_k\), with real antisymmetric \(L_k\). It acts on the added electron and, with opposite sign and transposed indices, on the removed one. Since \(\sigma_z\) acting on either label turns \(t_0\) into \(s\), the coupling between these blocks is

\[
\langle s,ia|H_{SO}|t_0,jb\rangle
=i\left[\delta_{ij}(L_z)_{ab}-\delta_{ab}(L_z)_{ji}\right], \tag{24}
\]

which is generally nonzero. For silane, with bare nuclear charges and no two-electron spin-orbit terms, the lowest triplet level acquires a width of 13 meV (12 meV in a basis of 63 functions). The lowest singlet contains a triplet weight of \(2.4\times10^{-4}\), but this number is sensitive to the basis: with 63 functions it is \(1.2\times10^{-3}\). Mixing among the pair states lends the triplet level an oscillator strength of \(3.5\times10^{-5}\). Spin-orbit coupling also mixes triplets into the ground state, which the pair Hamiltonian leaves out; including this gives about \(4\times10^{-5}\). The omitted two-electron terms partly shield the nuclei: a mean-field estimate of them reduces the width to about 10 meV and this strength to about \(2.5\times10^{-5}\). The separation is thus good here, but triplet darkness is no longer strict.

A spin-polarised ground state breaks it differently. If the parallel-spin blocks \(K=D-W_d\) differ for up and down, the element between \(s\) and \(t_0\) contains \((K_\uparrow-K_\downarrow)/2\), even without spin-orbit coupling.

Other omissions change the energies while preserving the spin blocks. Antiresonant coupling lowers the singlet by about 0.015 eV and the triplet by about 0.04 eV, which widens the splitting by about 0.03 eV. Static screening is a larger approximation. Write the screening part of \(-W_d\) as the exchange of density excitations of energy \(\Omega_m\), with couplings \(M^m\). Either particle may emit first, leaving the other in its old orbital, so second-order energy denominators replace \(2/\Omega_m\):

\[
\frac{2M^m_{ij}M^m_{ab}}{\Omega_m}\longrightarrow
M^m_{ij}M^m_{ab}\left[\frac1{\Omega_m+D_{ib}-E}+\frac1{\Omega_m+D_{ja}-E}\right], \tag{25}
\]

where \(D_{ia}=E_a-E_i\). To first order this lowers the singlet by 0.06 eV and the triplet by 0.17 eV, so it would widen the resonant splitting by about 0.11 eV.

Silane is a common gas for silicon deposition, and the chosen bond length is close to that of the real molecule. Its measured absorption begins in the vacuum ultraviolet, roughly near 8 eV; the calculated vertical singlet energy of 10.0 eV is clearly higher than this onset. A basis of 63 functions lowers it to 9.78 eV and changes the splitting to 0.55 eV. Adding diffuse functions on silicon to the original basis gives 9.79 and 0.51 eV, with oscillator strength 0.41; a triple-zeta basis of 142 functions gives 10.02 and 0.54 eV. The rigid level shift matters too: separate, linearised G\(_0\)W\(_0\) corrections for each level raise the splitting to about 0.74 eV in the original basis. Real molecules also break the fixed-nuclei assumption: zero-point breathing alone gives rms variations of 0.16 eV in the singlet energy and 0.10 eV in the splitting. At 300 K, \(kT=0.026\) eV is far below the calculated breathing quantum of 0.29 eV, so heating adds little to that motion. Bending, Jahn-Teller distortion, vertex corrections and self-consistency are not sized here.

The starting orbitals matter more than any of the changes sized above. If orbitals and screening are taken from the PBE density functional, with the levels shifted rigidly to the same gap, the lowest singlet is a different, dark state, 1.1 eV above the lowest triplet. The static polarisability behind \(W\) is then 28 atomic units instead of 17, so the screening is much stronger. A rigid shift is crude for PBE levels too, so this shows how sensitive the result is and does not supply a better value. The splitting is best read as 0.5 to 0.6 eV for Hartree-Fock orbitals with rigid level shifts; dynamical screening and level-specific corrections each widen it by 0.1 to 0.15 eV, so this range is probably low for the molecule. Equation-of-motion coupled-cluster theory (EOM-CCSD, frozen core) in the original basis gives a splitting of 0.70 eV, with the singlet at 9.5 eV. It should not be transferred to crystalline silicon, whose weakly bound excitons extend over many cells. The dilution in (22) suggests why their exchange is small, but (22) is not a quantitative model of silicon, where the lowest excitons are indirect and several bands take part.

## Table of computed values

```
Largest error, many-electron pair matrix: 8.9e-16 Hartree
Largest error, singlet/triplet blocks: 8.9e-16 Hartree
Largest error, linear-response roots: 1.2e-14 Hartree
Eigenvalues of exchange spin matrix: [0. 0. 0. 2.]
Si-H bond length: 1.48 angstrom
Basis functions: 47 ; spatial pairs: 152
Hartree-Fock gap: 15.0427 eV
G0W0 highest occupied level: -12.9370 eV
G0W0 lowest empty level: 1.7402 eV
G0W0 gap: 14.6772 eV
Lowest singlet E_S: 9.9964 eV
Lowest triplet E_T: 9.3989 eV
Splitting E_S - E_T: 0.5975 eV
Lower bound 2<V> in singlet state: 0.3611 eV
Upper bound 2<V> in triplet state: 1.3601 eV
Orbital degeneracy, singlet and triplet: 3 3
Mean pair energy <D>, singlet: 14.9466 eV
Screened attraction <Wd>, singlet: 5.3113 eV
Unscreened attraction, singlet: 5.6113 eV
Mean pair energy <D>, triplet: 16.0562 eV
Screened attraction <Wd>, triplet: 6.6573 eV
Unscreened attraction, triplet: 7.2882 eV
Singlet oscillator strength, whole level: 0.4647 (no unit)
Triplet oscillator strength, no SOC: 8.9e-30 (no unit)
Splitting if exchange were wrongly screened: 0.5127 eV
SOC width of lowest triplet level: 13.116 meV
Triplet weight in lowest singlet with SOC: 2.37e-04 (no unit)
Oscillator strength borrowed by triplet: 3.45e-05 (no unit)
Antiresonant coupling shift, singlet: -0.0151 eV
Antiresonant coupling shift, triplet: -0.0426 eV
Splitting with antiresonant coupling: 0.6250 eV
Dynamical screening shift, singlet: -0.0575 eV
Dynamical screening shift, triplet: -0.1663 eV
Basis functions in larger basis: 63
Larger basis E_S: 9.7773 eV
Larger basis E_T: 9.2242 eV
Larger basis splitting: 0.5531 eV
Breathing quantum: 0.2911 eV
Zero-point rms bond change: 0.0422 angstrom
Zero-point rms change of E_S: 0.1626 eV
Zero-point rms change of splitting: 0.1027 eV
Thermal energy kT at 300 K: 0.0259 eV
```
